# Quaternion diagonalisation of a time-reversal symmetric Fock matrix

A two-component calculation with spin–orbit coupling usually diagonalises a Fock matrix in every self-consistent-field cycle. With $n$ spatial basis functions the matrix has dimension $2n$ and is complex. The practical decision is whether to hand it to a general complex Hermitian solver or to write a solver for its special structure. For a closed shell without a magnetic field, the special solver halves the storage and the leading arithmetic of the reduction and back-transformation stages, and it returns orbitals in time-reversed pairs. For an open shell it may not be applicable at all. The decision therefore rests on knowing when the structure is present.

## What the general solver ignores

Let $\chi_\mu$ be real spatial functions, each combined with spin $\alpha$ and $\beta$. Order the spin-orbitals with all $\alpha$ functions first. Time reversal is the antiunitary operator $K=-i\sigma_yK_0$, where $K_0$ is complex conjugation. Thus $K\alpha=\beta$, $K\beta=-\alpha$ and $K^2=-1$. On a coefficient vector,

$$Kc=Uc^*,\qquad U=\begin{pmatrix}0&-1\\1&0\end{pmatrix},$$

where each entry multiplies an $n\times n$ unit matrix.

Suppose for now that the basis is orthonormal and that $F$ commutes with $K$. If $Fc=c\varepsilon$ with real $\varepsilon$, then $F(Kc)=(Kc)\varepsilon$. Since $U$ is antisymmetric,

$$c^\dagger Kc=c^\dagger Uc^*=(c^\dagger Uc^*)^T=c^\dagger U^Tc^*=-c^\dagger Uc^*=0.$$

The two vectors are orthogonal, so every level is at least doubly degenerate: this is a Kramers pair. A general solver computes both members although one follows from the other. If two pairs coincide in energy, it may also return any orthonormal basis of the four-dimensional space, and neighbouring columns need not be partners.

The structure is lost early in the general algorithm. Consider a Householder reflection $R=1-\tau vv^\dagger$ with real $\tau$. (Some library routines use a complex $\tau$; it would become $\tau^*$ in the next equation, and the conclusion would be the same.) Under time reversal,

$$KRK^{-1}=1-\tau(Kv)(Kv)^\dagger .$$

This differs from $R$, because $Kv$ is orthogonal to $v$. A single complex reflection does not respect the symmetry. The cure is to reflect $v$ and $Kv$ together, and quaternion arithmetic does this.

## The form of the matrix

Write $F$ in four spin blocks and impose $KFK^{-1}=UF^*U^T=F$:

$$F=\begin{pmatrix}A&B\\C&E\end{pmatrix},\qquad
UF^*U^T=\begin{pmatrix}E^*&-C^*\\-B^*&A^*\end{pmatrix}.$$

Equality gives $E=A^*$ and $C=-B^*$. Hermiticity requires $A^\dagger=A$ and $B=C^\dagger=(-B^*)^\dagger=-B^T$. Hence

$$F=\begin{pmatrix}A&B\\-B^*&A^*\end{pmatrix},\qquad A^\dagger=A,\quad B^T=-B. \tag{1}$$

Now define

$$i=i\sigma_z,\qquad j=i\sigma_y,\qquad k=i\sigma_x,$$

where the $i$ on each right-hand side is the ordinary imaginary unit. Each square is $-1$, and $(i\sigma_z)(i\sigma_y)=-\sigma_z\sigma_y=i\sigma_x$, so $ij=k$. These are quaternion units. A complex number $a$ becomes $\mathrm{diag}(a,a^*)$, and

$$a+bj\;\longleftrightarrow\;\begin{pmatrix}a&b\\-b^*&a^*\end{pmatrix}.$$

Equation (1) is therefore the complex picture of the $n\times n$ quaternion matrix $Q=A+Bj$. Since $ja=a^*j$ and $j^2=-1$, products follow

$$(A+Bj)(C+Dj)=(AC-BD^*)+(AD+BC^*)j, \tag{2}$$

where $C$ and $D$ are here arbitrary complex matrices. This is the first block row of the corresponding complex matrix product. The adjoint of (1) has first block row $(A^\dagger,-B^T)$, so $Q^\dagger=A^\dagger-B^Tj$. The conditions in (1) say precisely that $Q^\dagger=Q$.

In real components, $F=F_0+i\sum_k\sigma_kF_k$ with

$$A=F_0+iF_z,\qquad B=F_y+iF_x. \tag{3}$$

The conditions on $A$ and $B$ make $F_0$ real symmetric and $F_x,F_y,F_z$ real antisymmetric.

## When the Fock matrix has this form

Equation (1) assumed that $F$ commutes with $K$. In a mean-field theory this depends on the density matrix as well as on the external potential.

Take the one-electron operator

$$h=T+V+\frac{1}{4c^2}\,\boldsymbol\sigma\cdot(\nabla V\times\mathbf p),$$

with $V$ the nuclear attraction and $c$ the speed of light. The first two terms give a real symmetric $h_0$. Because $\mathbf p=-i\nabla$, the last term equals $i\boldsymbol\sigma\cdot(-\nabla V\times\nabla)/(4c^2)$. Its coefficient of $i\sigma_k$ is the real matrix

$$(h_k)_{\mu\nu}=-\frac1{4c^2}\int\chi_\mu(\nabla V\times\nabla)_k\chi_\nu\,d^3r .$$

Integration by parts moves the derivative to $\chi_\mu$ with a minus sign. The extra term contains the curl of $\nabla V$, which vanishes. Thus $h_k$ is antisymmetric, as required. A magnetic field would add a term $\boldsymbol\sigma\cdot\mathbf B$ with a real coefficient of $\sigma_k$, instead of $i$ times a real coefficient, and would destroy the form.

Next consider the density matrix $D=\sum cc^\dagger$ over occupied spin-orbitals. If whole pairs are occupied, $K$ sends $\{c,Kc\}$ to $\{Kc,-c\}$. The sign cancels in the outer product, so $D$ is invariant. It then has the form (1), with $D_0$ real symmetric and $D_k$ real antisymmetric. Define

$$J[P]_{\mu\nu}=\sum_{\kappa\lambda}(\mu\nu|\kappa\lambda)P_{\lambda\kappa},\qquad
X[P]_{\mu\nu}=\sum_{\kappa\lambda}(\mu\lambda|\kappa\nu)P_{\lambda\kappa}.$$

The Coulomb term needs the spin trace $D_{\alpha\alpha}+D_{\beta\beta}=A+A^*=2D_0$, where $A$ is now the upper block of $D$. Exchange acts on each spin block separately with real integrals, hence on each real component separately:

$$F_0=h_0+J[2D_0]-X[D_0],\qquad F_k=h_k-X[D_k]. \tag{4}$$

To see that exchange preserves the symmetry type, exchange the outer indices, use $(\nu\lambda|\kappa\mu)=(\mu\kappa|\lambda\nu)$, and rename the summation indices:

$$X[P]_{\nu\mu}=\sum_{\kappa\lambda}(\mu\lambda|\kappa\nu)P_{\kappa\lambda}=X[P^T]_{\mu\nu}.$$

A symmetric $P$ gives a symmetric $X$, and an antisymmetric $P$ an antisymmetric one. The Fock matrix is therefore quaternion Hermitian whenever the field is absent and the density matrix is invariant.

The local spin density has a direct reading in these terms. Its $k$ component is proportional to $\sum_{\mu\nu}\chi_\mu\chi_\nu(D_k)_{\mu\nu}$, a symmetric product summed with an antisymmetric matrix, and so vanishes at every point. Individual spinors may have spin directions that vary in space, but the partners cancel. In Kohn–Sham theory, a functional that is even in the magnetisation and differentiable at zero then has no exchange–correlation magnetic field. For a functional of the particle density and the magnetisation only, the remaining potential is real and enters $F_0$. The spin-current density, built from $\sum_{\mu\nu}\chi_\mu\nabla\chi_\nu(D_k)_{\mu\nu}$, does not vanish in general; a term that depends on it, like the exact exchange in (4), contributes to $F_k$.

If one partner is removed, the density is no longer invariant. The Fock matrix stays Hermitian but in general loses form (1). A single determinant with an odd number of electrons cannot fill whole pairs, so in general it needs a solver of the full size $2n$, unless fractional occupations are shared equally within each pair.

Real atomic functions are usually not orthonormal. Their overlap matrix $S$ is real and the same for both spins. Replacing every component $F_r$ by $S^{-1/2}F_rS^{-1/2}$ preserves its reality and its symmetry. From here on $Q$ denotes the orthonormalised matrix.

## A reflection that keeps the pairs

Quaternions do not commute, so the side on which a scalar stands matters. Scalars multiply column vectors from the right. At one step of the reduction let $x$ be the part of a column below the diagonal, with first entry $x_1=u|x_1|$ and $|u|=1$. If $x_1=0$, choose $u=1$. If $x=0$, no reflection is needed. Let $e_1$ be the first unit vector and set

$$v=x+e_1u\|x\|,\qquad \tau=\frac{1}{\|x\|(\|x\|+|x_1|)}.$$

The plus sign avoids cancellation in the first entry. Since $\bar ux_1=|x_1|$,

$$v^\dagger x=\|x\|^2+\|x\|\bar ux_1=\|x\|(\|x\|+|x_1|)=\frac1\tau,$$

$$v^\dagger v=2\|x\|^2+\|x\|(\bar x_1u+\bar ux_1)=\frac2\tau.$$

Both are real. With $R=1-\tau vv^\dagger$ we obtain

$$Rx=x-v\,\tau v^\dagger x=x-v=-e_1u\|x\|,$$

so all entries but the first are removed. Also $R^\dagger=R$ and

$$R^2=1-2\tau vv^\dagger+\tau^2v(v^\dagger v)v^\dagger=1,$$

which makes $R$ unitary. In the complex picture the column $v$ has two columns, one the time-reversed partner of the other, so $vv^\dagger$ projects on both. This is the joint reflection that the complex algorithm lacked.

The trailing block, again called $Q$, becomes $RQR$. Put

$$p=\tau Qv,\qquad \kappa=\tfrac12\tau v^\dagger p,\qquad w=p-\kappa v.$$

The number $v^\dagger Qv$ equals its own quaternion conjugate and is real, so $\kappa$ is real. Expansion gives

$$\begin{aligned}
RQR&=Q-\tau vv^\dagger Q-\tau Qvv^\dagger+\tau^2v(v^\dagger Qv)v^\dagger\\
&=Q-vp^\dagger-pv^\dagger+2\kappa vv^\dagger\\
&=Q-vw^\dagger-wv^\dagger. 
\end{aligned}\tag{5}$$

The last line follows because $vw^\dagger+wv^\dagger=vp^\dagger+pv^\dagger-2\kappa vv^\dagger$. The product $wv^\dagger$ is the adjoint of $vw^\dagger$ and needs no further multiplication.

After $n-2$ steps a tridiagonal matrix remains. Its diagonal is real, but its subdiagonal entries $t_k$ are quaternions. Define unit quaternions by

$$d_1=1,\qquad d_{k+1}=\frac{t_kd_k}{|t_k|}.$$

If $t_k=0$, any unit value will do. With $P=\mathrm{diag}(d_1,\ldots,d_n)$, the transformed subdiagonal entry is

$$\bar d_{k+1}t_kd_k=|t_k|\,\bar d_{k+1}d_{k+1}=|t_k|.$$

The problem is now a real symmetric tridiagonal one of size $n$. A standard real solver gives its eigenvalues $\varepsilon$ and eigenvectors $Z$. The quaternion eigenvectors are the columns of

$$R_1R_2\cdots R_{n-2}PZ. \tag{6}$$

A column $c=a+bj$ satisfying $Qc=c\varepsilon$ represents two complex columns,

$$\psi=\begin{pmatrix}a\\-b^*\end{pmatrix},\qquad
K\psi=U\psi^*=\begin{pmatrix}b\\a^*\end{pmatrix}.$$

Partners are thus supplied by construction, even when several pairs are degenerate. Multiplying $c$ on the right by a unit quaternion changes the basis within the pair. The equation survives because the real $\varepsilon$ commutes with that quaternion.

## Storage and operations

A full quaternion array holds $4n^2$ real numbers. The complex array holds $2(2n)^2=8n^2$. If only independent entries are kept, the quaternion matrix has $n$ real diagonal entries and $n(n-1)/2$ quaternions above them:

$$n+4\,\frac{n(n-1)}2=2n^2-n.$$

A general Hermitian matrix of size $2n$ has $(2n)^2=4n^2$ independent real numbers. The ratio $4n/(2n-1)$ tends to 2 from above. For $n=3$ the counts are 15 and 36, which the numerical check confirms from the rank of sampled matrices.

For arithmetic, let the algebra have $g$ real components: $g=4$ for quaternions and $g=2$ for complex numbers. One general product, multiplied out component by component, takes $g^2$ real multiplications; this is the convention for all counts below. Let the matrix size be $N$, so $N=n$ for quaternions and $N=2n$ for complex numbers. For a trailing block of size $m$, forming $Qv$ and $vw^\dagger$ takes $2m^2$ products. Applying one reflection to $N$ eigenvectors takes $2mN$. To leading order,

$$\sum_m2m^2\approx\frac23N^3,\qquad \sum_m2mN\approx N^3.$$

| Stage | Quaternion | Complex |
|---|---:|---:|
| Reduction | $32n^3/3$ | $64n^3/3$ |
| Back-transformation | $16n^3$ | $32n^3$ |

The factor is 2 in both stages: the cube of the size falls by 8, while each product costs four times as much. The real tridiagonal stage has no such penalty. If its cost grows as the $p$th power of the size, halving the size saves a factor $2^p$.

Lower-order terms can be counted too. In the implementation used here, the norm of $x$ and the real scalings in $p$ and $\kappa v$ take $gm$ multiplications each, the product $v^\dagger p$ takes $g^2m$, and $|x_1|$ and the first entry of $v$ take $g$ each. This adds $(3g+g^2)m+2g$ multiplications to each reduction step. A further $g+3$ scalar multiplications per step, in $\tau$, $\kappa$ and the subdiagonal entry, are left out of the count. Back-transformation adds $gN$ per reflection. The blocks run from $m=2$ to $N-1$. For $n=20$ the quaternion counts are

$$32(2469)+28(189)+8(18)=84\,444,$$

$$32(20)(189)+80(18)=122\,400,$$

where $\sum m^2=2469$ and $\sum m=189$. The program tallies these multiplications as they are executed and finds the same numbers. For the complex form it finds 172 254 and 252 320. The combined ratio is

$$\frac{172\,254+252\,320}{84\,444+122\,400}=2.05.$$

The excess over 2 comes from the finite sums, which in proportion fall further short of $N^3/3$ and $N^2/2$ at $N=20$ (by 7.4% and 5.5%) than at $N=40$ (by 3.7% and 2.6%), where $\sum m^2=20\,539$ and $\sum m=779$. The terms $2m^2$ and $2mN$ alone give $(164\,312+249\,280)/(79\,008+120\,960)=2.07$. The additional terms, 10 982 against 6 876, are in a ratio below 2 and lower this to 2.05. These are counts of multiplications in the two stages, not running times. Elapsed time also depends on memory traffic and on how well each routine is tuned.

There is a limit in which the quaternion solver is the wrong choice. Without spin–orbit coupling, and with a spin-restricted density, all $F_k$ vanish. The matrix is then real symmetric of size $n$, and a real solver avoids multiplying by three zero components.

## Hydrogen bromide

As a working case, take HBr with a chosen, not optimised, bond length of 2.70 bohr. The level is Hartree–Fock in the def2-SVP basis with the operator $h$ above. Scalar relativistic corrections, two-electron spin–orbit coupling and electron correlation are left out. The spin–orbit term is included self-consistently, but only within this finite basis. It has no complete-basis limit: its $1/r^3$ attraction for $j=1/2$ is unbounded below, and adding one $p$ Gaussian of exponent $10^7$ on bromine sends the lowest eigenvalue of $h$ from $-612$ to about $-4\times10^7$ hartree. The orbital energies below illustrate the matrix structure and are not converged properties of HBr. The bond is tilted from the coordinate axes, and all four components of $F$ are present.

There are $n=37$ spatial functions and 18 occupied pairs. In double precision, with 8 bytes per real number, the arrays occupy

$$4(37^2)(8)=43\,808\ \text{bytes},\qquad 2(74^2)(8)=87\,616\ \text{bytes}.$$

The quaternion solver drives the self-consistent cycles. Extrapolation between Fock matrices uses real weights, which preserve (1). After 11 cycles the largest element of $FD-DF$ is $5\times10^{-8}$ hartree.

A separate construction of $F$ in the full spin-orbital basis, with no symmetry imposed, gives a printed time-reversal violation of zero for the closed-shell density. Removing one partner of the highest pair makes the largest element of $KFK^{-1}-F$ equal to 0.148 hartree for the member removed here; the value depends on which combination within the pair is taken out. The quaternion form would then discard the time-odd part of the mean field.

For the closed shell, the quaternion eigenvalues agree with those of a standard complex solver to $1.1\times10^{-13}$ hartree. The complex solver separates members of a pair by at most $2.3\times10^{-13}$ hartree. Both figures are at rounding level for a Fock matrix whose largest element in the atomic basis is about 490 hartree.

The spectrum also shows what the spin-dependent components do. Near the bromine nucleus $V$ is nearly central, and

$$\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)=\frac{V'}{r}\,\boldsymbol\sigma\cdot\mathbf L,\qquad V'>0.$$

This lowers $j=1/2$ relative to $j=3/2$. The $2p$ levels follow this order: one pair lies at $-59.69$ hartree and two pairs lie near $-57.94$ hartree. The latter two differ by about 0.0008 hartree, since the molecule is not spherical. These values depend on the basis: the lower pair moves to $-59.71$ hartree in def2-TZVP and to $-59.74$ hartree with the $s$, $p$ and $d$ functions of def2-QZVP on bromine, where the small gap is 0.0009 hartree.

The two highest occupied pairs, of $\pi$ type, are split by

$$-0.42193-(-0.43507)=0.01314\ \text{hartree}=0.36\ \text{eV}.$$

The digits refer to def2-SVP. The splitting is 0.01337 hartree in def2-TZVP and 0.01377 hartree (0.375 eV) with the $s$, $p$ and $d$ functions of def2-QZVP on bromine, a shift of 5%. The one-electron X2C Hamiltonian in def2-SVP gives 0.0117 hartree (0.32 eV). Diagonalising $F_0$ alone, at the same converged density, leaves a gap of only $1.2\times10^{-14}$ hartree. In this model the splitting therefore comes from the antisymmetric components $F_x,F_y,F_z$, the part of the matrix that a spin-free calculation lacks. These components do not always force quaternion arithmetic, because spatial symmetry can reduce the algebra further. With the bond of a linear molecule along $z$, each real function is even or odd under $x\to-x$ and under $y\to-y$. Then $F_0$ connects functions with the same two parities, $F_z$ functions that differ in both, $F_y$ functions that differ in the $x$ parity only, and $F_x$ functions that differ in the $y$ parity only. Assign the unit $d_\mu=1$, $i$, $j$ or $k$ to a function that is even in both, odd in both, odd in $x$ only or odd in $y$ only. Every element $\bar d_\mu Q_{\mu\nu}d_\nu$ is then real, and a real solver of size $n$ suffices with spin–orbit coupling included. The quaternion solver used here needs no such symmetry.

## Table of computed values

```
H-Br distance: 2.70 bohr
speed of light: 137.0360 a.u.
spatial functions n: 37
occupied Kramers pairs: 18
SCF cycles: 11
SCF residual, max |FD-DF|: 4.6e-08 hartree
total energy: -2572.688732 hartree
largest Fock element, component 1: 489.9024 hartree
largest Fock element, component i (sigma_z): 0.5905 hartree
largest Fock element, component j (sigma_y): 0.5905 hartree
largest Fock element, component k (sigma_x): 0.5906 hartree
time-reversal violation, closed shell: 0.0e+00 hartree
time-reversal violation, one partner removed: 0.1479 hartree
eigenvalue difference, quaternion vs complex solver: 1.1e-13 hartree
largest gap inside a Kramers pair, complex solver: 2.3e-13 hartree
eigenvector residual: 1.1e-13 hartree
departure from unitarity: 2.9e-15
Br 2p1/2 orbital energy: -59.6895 hartree
Br 2p3/2 orbital energies: -57.9429, -57.9421 hartree
upper pi pair energy: -0.421932 hartree
lower pi pair energy: -0.435073 hartree
pi splitting: 0.013142 hartree = 0.3576 eV
pi gap from spin-free component alone: 1.2e-14 hartree
storage, quaternion array: 43808 bytes
storage, complex array: 87616 bytes
independent reals at n=3, Hermitian only: 36
independent reals at n=3, with time reversal: 15
n^3 coefficient, reduction, quaternion: 10.6667
n^3 coefficient, reduction, complex: 21.3333
n^3 coefficient, back-transformation, quaternion: 16.0000
n^3 coefficient, back-transformation, complex: 32.0000
multiplications at n=20, reduction, quaternion: 84444
multiplications at n=20, reduction, complex: 172254
multiplications at n=20, back-transformation, quaternion: 122400
multiplications at n=20, back-transformation, complex: 252320
total ratio complex/quaternion at n=20: 2.0526
```
